# Zhdanov closure modulo three and the fifteen-bilayer period of 15R-SiC: verification in Python

```python
"""
Result under test: a Zhdanov block with run lengths n1 n2 ... (even count)
has N = sum(n) bilayers and signed sum D = n1 - n2 + n3 - ...
It closes after one block if D is divisible by 3, otherwise after three.
For a primitive block the vertical period is therefore N or 3N bilayers,
and in the second case the lattice is rhombohedral. Block 32 gives 15R.
Symbols: a = in-plane lattice constant, h = bilayer height (both nm),
s = (2 a1 + a2)/3 = sideways step, a1 and a2 at 120 degrees.
Periods are found from Cartesian positions, without using D.
"""
from itertools import groupby, product
import numpy as np

a = 0.308                 # nm, rough typical value for SiC
h = 0.252                 # nm, rough typical value for SiC
A1 = a * np.array([1.0, 0.0])
A2 = a * np.array([-0.5, np.sqrt(3) / 2])
PLANE = np.column_stack([A1, A2])
TO_FRACTION = np.linalg.inv(PLANE)
S = (2 * A1 + A2) / 3


def signs_of(runs):
    return [1 if j % 2 == 0 else -1 for j, n in enumerate(runs)
            for _ in range(n)]


def positions(signs):
    """Cartesian sideways position of each bilayer, starting at zero."""
    steps = np.array(signs)[:, None] * S
    return np.vstack([np.zeros(2), np.cumsum(steps, axis=0)])


def in_lattice(vectors):
    f = np.atleast_2d(vectors) @ TO_FRACTION.T
    return bool(np.all(np.abs(f - np.round(f)) < 1e-6))


def translations(runs):
    """Bilayer counts of all translations, and of the vertical ones."""
    n = sum(runs)
    p = positions(signs_of(runs) * 6)
    general, vertical = [], []
    for m in range(1, 3 * n + 1):
        change = p[m:] - p[:-m]
        if in_lattice(change - change[0]):
            general.append(m)
        if in_lattice(change):
            vertical.append(m)
    return general, vertical


def signed_sum(runs):
    return sum(runs[0::2]) - sum(runs[1::2])


# The sideways step has order three modulo the in-plane lattice.
assert not in_lattice(S) and not in_lattice(2 * S) and in_lattice(3 * S)

# Census of all primitive symbols with up to nine bilayers.
count_one = count_three = 0
for n in range(2, 10):
    for middle in product((1, -1), repeat=n - 2):
        block = (1,) + middle + (-1,)
        if any(n % d == 0 and block == block[:d] * (n // d)
               for d in range(1, n)):
            continue
        runs = [len(list(g)) for _, g in groupby(block)]
        general, vertical = translations(runs)
        closes = signed_sum(runs) % 3 == 0
        assert general[0] == n
        assert vertical[0] == (n if closes else 3 * n)
        count_one += closes
        count_three += not closes

# A repeated symbol must first be reduced to its primitive block.
repeated = [3, 2, 3, 2, 3, 2]
rep_general, rep_vertical = translations(repeated)
assert signed_sum(repeated) % 3 == 0
assert rep_general[0] == 5 and rep_vertical[0] == 15


def make_crystal(runs, spacings=None):
    """Fractional Si and C positions in the hexagonal cell, and height c."""
    layers = translations(runs)[1][0]
    block = signs_of(runs)
    p = positions(block * (layers // len(block)))[:-1]
    if spacings is None:
        spacings = np.full(len(block), h)
    gaps = np.tile(spacings, layers // len(block))
    c = gaps.sum()
    z = np.concatenate([[0.0], np.cumsum(gaps)[:-1]])
    flat = p @ TO_FRACTION.T
    si = np.column_stack([flat, z / c])
    carbon = np.column_stack([flat, (z + 0.75 * h) / c])
    return si, carbon, c


def maps_to_itself(crystal, matrix, shift):
    for atoms in crystal[:2]:
        image = atoms @ matrix.T + shift
        d = image[:, None, :] - atoms[None, :, :]
        d -= np.round(d)
        if not np.all(np.any(np.all(np.abs(d) < 1e-6, axis=2), axis=1)):
            return False
    return True


def has_operation(crystal, matrix):
    """Is the operation a symmetry when combined with any translation?"""
    si = crystal[0]
    return any(maps_to_itself(crystal, matrix, target - matrix @ si[0])
               for target in si)


ONE = np.eye(3)
ROT3 = np.array([[0, -1, 0], [1, -1, 0], [0, 0, 1]])
ROT6 = np.array([[1, -1, 0], [1, 0, 0], [0, 0, 1]])
ROT2 = np.diag([-1, -1, 1])
MIRROR = np.array([[1, 0, 0], [1, -1, 0], [0, 0, 1]])

crystal = make_crystal([3, 2])
si, carbon, c = crystal
assert len(si) == 15
assert maps_to_itself(crystal, ROT3, np.zeros(3))
assert has_operation(crystal, MIRROR)
assert not has_operation(crystal, ROT6)
assert not has_operation(crystal, ROT2)
six_h = make_crystal([3, 3])
assert has_operation(six_h, ROT6)      # the search can find a sixfold screw

# Bonds: every carbon has four silicon neighbours for either step sign.
cell = np.zeros((3, 3))
cell[:2, :2] = PLANE
cell[2, 2] = c
images = np.array(list(product((-1, 0, 1), repeat=3)))
difference = (si % 1.0)[None, :, :] - (carbon % 1.0)[:, None, :]
vectors = (difference[:, :, None, :] + images) @ cell.T
distance = np.linalg.norm(vectors, axis=-1).reshape(len(carbon), -1)
neighbours = np.sum(distance < 0.22, axis=1)
assert np.all(neighbours == 4)
bond_vertical = 0.75 * h
bond_slanted = np.sqrt(a**2 / 3 + (h / 4)**2)
nearest = np.sort(distance, axis=1)[:, :4]
expected = np.sort([bond_vertical] + 3 * [bond_slanted])
assert np.allclose(nearest, expected, atol=1e-9)

# Rhombohedral vectors are built by rotating the first one in space.
angle = 2 * np.pi / 3
turn = np.array([[np.cos(angle), -np.sin(angle), 0],
                 [np.sin(angle), np.cos(angle), 0], [0, 0, 1]])
t1 = np.array([S[0], S[1], 5 * h])
T = np.array([t1, turn @ t1, turn @ turn @ t1])
for t in T:
    assert maps_to_itself(crystal, ONE, np.linalg.solve(cell, t))
assert np.allclose(T[0] - T[1], [*A1, 0])
assert np.allclose(T[1] - T[2], [*A2, 0])
assert np.allclose(T.sum(axis=0), [0, 0, c])
general_32, vertical_32 = translations([3, 2])
assert general_32 == [5, 10, 15] and vertical_32 == [15]


def rhombohedral(a_value, h_value):
    height = 5 * h_value
    square = height**2 + a_value**2 / 3
    cosine = (height**2 - a_value**2 / 6) / square
    return np.sqrt(square), np.degrees(np.arccos(cosine))


a_R, alpha = rhombohedral(a, h)
for i in range(3):
    u, v = T[i], T[(i + 1) % 3]
    direct = np.degrees(np.arccos(u @ v / np.linalg.norm(u)
                                 / np.linalg.norm(v)))
    assert abs(np.linalg.norm(u) - a_R) < 1e-10
    assert abs(direct - alpha) < 1e-7
volume_hex = abs(np.linalg.det(cell))
volume_rho = abs(np.linalg.det(T))
assert abs(volume_hex / volume_rho - 3) < 1e-9
units_primitive = len(si) * volume_rho / volume_hex
assert abs(units_primitive - 5) < 1e-9

# The same metric with a one-bilayer block and ideal h/a is cubic (3C).
h_ideal = a * np.sqrt(2 / 3)
f1 = np.array([S[0], S[1], h_ideal])
f2 = turn @ f1
angle_3C = np.degrees(np.arccos(f1 @ f2 / (f1 @ f1)))
assert abs(angle_3C - 60) < 1e-8


# Diffraction amplitudes from an explicit sum over atoms.
def amplitude(index):
    q = np.array(index)
    return abs(14 * np.exp(2j * np.pi * (si @ q)).sum()
               + 6 * np.exp(2j * np.pi * (carbon @ q)).sum())


for i, j, l in product(range(-2, 3), range(-2, 3), range(-15, 16)):
    if (-i + j + l) % 3:
        assert amplitude((i, j, l)) < 1e-8
visible = [l for l in range(-7, 8) if amplitude((1, 0, l)) > 1e-3]
assert visible == [l for l in range(-7, 8) if (-1 + l) % 3 == 0]

# Neglected effects: unequal spacings, ideal ratio, heating, wrong step.
ripple = h * (1 + 0.01 * np.array([1.0, -0.5, 0.3, -1.0, 0.2]))
rippled = make_crystal([3, 2], ripple)
centring = np.array([2 / 3, 1 / 3, 1 / 3])
assert maps_to_itself(rippled, ONE, centring)
assert maps_to_itself(rippled, ROT3, np.zeros(3))
alpha_ideal = rhombohedral(a, h_ideal)[1]
expansion_rate = 4e-6       # 1/K, rough typical value for SiC
T_low, T_high = 300.0, 500.0
strain = expansion_rate * (T_high - T_low)
alpha_shift = max(abs(rhombohedral(a * (1 + strain), h)[1] - alpha),
                  abs(rhombohedral(a, h * (1 + strain))[1] - alpha))
perfect = signs_of([3, 2]) * 3
assert in_lattice(positions(perfect)[-1])
broken = 0
for k in range(15):
    faulty = perfect.copy()
    faulty[k] *= -1
    broken += not in_lattice(positions(faulty)[-1])
assert broken == 15

print("Symbols up to 9 bilayers closing in one block:", count_one)
print("Symbols up to 9 bilayers needing three blocks:", count_three)
print("Polytypes: symbol, N, D, vertical period and lattice type")
for runs in ([1, 1], [2, 2], [3, 3], [2, 1], [3, 2], [4, 3],
             [3, 3, 3, 2]):
    g, v = translations(runs)
    kind = "H" if g[0] == v[0] else "R"
    print(" ", "".join(map(str, runs)), sum(runs), signed_sum(runs),
          f"{v[0]}{kind}")
print("Repeated symbol 323232: D =", signed_sum(repeated),
      "; shortest translation =", rep_general[0], "bilayers")
labels = []
for p in positions(perfect):
    labels.append(next("ABC"[j] for j in range(3) if in_lattice(p - j * S)))
print("Bilayer positions for 32, closing one included:", "".join(labels))
print("Translations of 32 (bilayers):", general_32)
print("Vertical translations of 32 (bilayers):", vertical_32)
print(f"Input a = {a:.3f} nm (rough)")
print(f"Input bilayer height h = {h:.3f} nm (rough)")
print(f"Sideways step |s| = {np.linalg.norm(S):.4f} nm")
print(f"Vertical Si-C bond = {bond_vertical:.4f} nm")
print(f"Slanted Si-C bond = {bond_slanted:.4f} nm")
print(f"Si-C distance for zero sideways step = {h / 4:.4f} nm")
print("Si neighbours of each C:", neighbours.min())
print(f"Block height 5h = {5 * h:.3f} nm")
print(f"Hexagonal cell height c = {c:.3f} nm")
print(f"Rhombohedral edge a_R = {a_R:.4f} nm")
print(f"Rhombohedral angle alpha = {alpha:.3f} degrees")
print(f"Hexagonal cell volume = {volume_hex:.5f} nm^3")
print(f"Primitive cell volume = {volume_rho:.5f} nm^3")
print(f"SiC units in primitive cell = {units_primitive:.0f}")
print(f"3C angle at ideal h/a = {angle_3C:.3f} degrees")
print("Visible 1 0 l reflections, l from -7 to 7:", visible)
print(f"Ideal bilayer height = {h_ideal:.4f} nm")
print(f"Cell height at ideal h/a = {15 * h_ideal:.3f} nm")
print(f"Angle alpha at ideal h/a = {alpha_ideal:.3f} degrees")
print(f"Heating from {T_low:.0f} K to {T_high:.0f} K")
print(f"Rough expansion coefficient = {expansion_rate:.1e} 1/K")
print(f"Thermal strain = {100 * strain:.3f} percent")
print(f"Thermal change of c = {c * strain:.4f} nm")
print(f"Largest thermal change of alpha = {alpha_shift:.4f} degrees")
print(f"Largest trial spacing change = {100*max(abs(ripple/h-1)):.1f} percent")
print("Single reversed steps that break closure:", broken, "of 15")
print("no test failed")
```

Running it gives:

```
Symbols up to 9 bilayers closing in one block: 79
Symbols up to 9 bilayers needing three blocks: 166
Polytypes: symbol, N, D, vertical period and lattice type
  11 2 0 2H
  22 4 0 4H
  33 6 0 6H
  21 3 1 9R
  32 5 1 15R
  43 7 1 21R
  3332 11 1 33R
Repeated symbol 323232: D = 3 ; shortest translation = 5 bilayers
Bilayer positions for 32, closing one included: ABCACBCABACABCBA
Translations of 32 (bilayers): [5, 10, 15]
Vertical translations of 32 (bilayers): [15]
Input a = 0.308 nm (rough)
Input bilayer height h = 0.252 nm (rough)
Sideways step |s| = 0.1778 nm
Vertical Si-C bond = 0.1890 nm
Slanted Si-C bond = 0.1887 nm
Si-C distance for zero sideways step = 0.0630 nm
Si neighbours of each C: 4
Block height 5h = 1.260 nm
Hexagonal cell height c = 3.780 nm
Rhombohedral edge a_R = 1.2725 nm
Rhombohedral angle alpha = 13.902 degrees
Hexagonal cell volume = 0.31054 nm^3
Primitive cell volume = 0.10351 nm^3
SiC units in primitive cell = 5
3C angle at ideal h/a = 60.000 degrees
Visible 1 0 l reflections, l from -7 to 7: [-5, -2, 1, 4, 7]
Ideal bilayer height = 0.2515 nm
Cell height at ideal h/a = 3.772 nm
Angle alpha at ideal h/a = 13.931 degrees
Heating from 300 K to 500 K
Rough expansion coefficient = 4.0e-06 1/K
Thermal strain = 0.080 percent
Thermal change of c = 0.0030 nm
Largest thermal change of alpha = 0.0110 degrees
Largest trial spacing change = 1.0 percent
Single reversed steps that break closure: 15 of 15
no test failed
```
